**Carbon 1s shift between CH$_4$ and CF$_4$: Koopmans and $\Delta$SCF**

The program computes the C 1s binding energy $B=-\varepsilon-R$, where $\varepsilon$ is the neutral molecule's C 1s orbital energy and $R$ is the relaxation energy of the core-hole ion. The shift, CF$_4$ minus CH$_4$, is +12.06 eV, made up of an initial-state part of +11.14 eV and a relaxation part of +0.92 eV. The program asserts that the frozen-orbital total-energy difference equals $-\varepsilon$ within 0.001 eV. It also asserts that integrating the core eigenvalue over a fractional hole, by Simpson's rule, reproduces each $\Delta$SCF binding energy within 0.05 eV. A spin-pure restricted open-shell calculation must agree with the unrestricted one to within 10% of $R$; this tolerance, about 1.4 eV, is wider than the relaxation part of the shift, so the closer check is the printed differences of 0.25 and 0.31 eV. Further assertions require the electrostatic estimate to match the initial-state shift within 25%, carbon to be more positive in CF$_4$, and a smaller basis to change the total shift by less than 0.7 eV. The measured value of 11 eV is a rough input used for comparison, and no assertion depends on it.

## Verification by program

```python
"""Carbon 1s binding-energy shift, CF4 minus CH4, in Hartree-Fock theory.

Result under test: B = -eps - R, and therefore
    shift(B) = -shift(eps) - shift(R).
B   : vertical C 1s binding energy, E(core-hole ion) - E(neutral)
eps : C 1s orbital energy of the neutral molecule
R   : E(ion with frozen orbitals) - E(ion with relaxed orbitals)
q   : number of electrons removed from the C 1s spin orbital
UHF : unrestricted Hartree-Fock, used for the reported ion energies
ROHF: restricted open-shell Hartree-Fock, a spin-pure control
Independent checks: frozen-ion total energies against eps, and the
integral of -eps(q) over q against the total-energy difference B.
"""
import numpy as np
from pyscf import gto, scf, lo, lib
from scipy.constants import physical_constants

lib.num_threads(1)
EV = physical_constants["Hartree energy in eV"][0]
BOND = {"H": 1.09, "F": 1.32}       # chosen bond lengths, angstrom
MEASURED_SHIFT = 11.0               # rough comparison value, eV


def uncontracted_carbon(name):
    """All distinct s, p and d primitives of a named carbon basis."""
    primitives = {(shell[0], row[0])
                  for shell in gto.basis.load(name, "C")
                  for row in shell[1:] if shell[0] < 3}
    return [[l, [exponent, 1.0]]
            for l, exponent in sorted(primitives, key=lambda x: (x[0], -x[1]))]


def build_molecule(ligand, carbon_basis, ligand_basis):
    a = BOND[ligand] / np.sqrt(3.0)
    corners = [(a, a, a), (a, -a, -a), (-a, a, -a), (-a, -a, a)]
    atoms = [("C", (0.0, 0.0, 0.0))] + [(ligand, xyz) for xyz in corners]
    return gto.M(atom=atoms, unit="Angstrom", verbose=0,
                 basis={"C": uncontracted_carbon(carbon_basis),
                        ligand: ligand_basis})


def find_core(reference, overlap, orbitals):
    """Index of the orbital most similar to the neutral C 1s orbital."""
    return int(np.argmax(np.abs(reference @ overlap @ orbitals)))


def core_hole_scf(mol, neutral, core_index, q):
    """Relaxed UHF state with q electrons missing from beta C 1s."""
    overlap = neutral.get_ovlp()
    reference = neutral.mo_coeff[:, core_index]
    pairs = mol.nelectron // 2

    def occupations(mo_energy=None, mo_coeff=None):
        occ = np.zeros((2, mo_coeff[0].shape[1]))
        occ[0, np.argsort(mo_energy[0])[:pairs]] = 1.0
        hole = find_core(reference, overlap, mo_coeff[1])
        others = [k for k in np.argsort(mo_energy[1]) if k != hole]
        occ[1, others[:pairs - 1]] = 1.0
        occ[1, hole] = 1.0 - q
        return occ

    dm_alpha = neutral.make_rdm1() / 2.0
    dm_frozen = np.array([dm_alpha,
                          dm_alpha - q * np.outer(reference, reference)])
    ion = scf.UHF(mol)
    ion.chkfile = None
    ion._eri = neutral._eri
    ion.conv_tol = 1e-9
    ion.max_cycle = 80
    ion.get_occ = occupations
    frozen_energy = ion.energy_tot(dm_frozen)
    ion.kernel(dm_frozen)
    assert ion.converged
    hole = find_core(reference, overlap, ion.mo_coeff[1])
    hole_overlap = abs(reference @ overlap @ ion.mo_coeff[1][:, hole])
    assert hole_overlap > 0.9       # the hole has stayed in C 1s
    return ion, frozen_energy, ion.mo_energy[1][hole]


def spin_pure_ion_energy(mol, neutral, core_index, uhf_ion):
    """ROHF energy with one electron in C 1s and all others paired."""
    overlap = neutral.get_ovlp()
    reference = neutral.mo_coeff[:, core_index]
    pairs = mol.nelectron // 2

    def occupations(mo_energy=None, mo_coeff=None):
        occ = np.zeros(mo_coeff.shape[1])
        core = find_core(reference, overlap, mo_coeff)
        order = np.argsort(np.asarray(mo_energy))
        others = [k for k in order if k != core]
        occ[others[:pairs - 1]] = 2.0
        occ[core] = 1.0
        return occ

    # Start from the relaxed alpha orbitals, used for both spins.
    alpha = uhf_ion.mo_coeff[0]
    core_alpha = alpha[:, find_core(reference, overlap, alpha)]
    dm_alpha = uhf_ion.make_rdm1()[0]
    dm_start = np.array([dm_alpha,
                         dm_alpha - np.outer(core_alpha, core_alpha)])
    ion = scf.ROHF(mol)
    ion.chkfile = None
    ion._eri = neutral._eri
    ion.conv_tol = 1e-7
    ion.max_cycle = 100
    ion.get_occ = occupations
    ion.kernel(dm_start)
    assert ion.converged
    single = ion.mo_coeff[:, ion.mo_occ == 1][:, 0]
    assert abs(reference @ overlap @ single) > 0.9
    return ion.e_tot


def analyse(ligand, carbon_basis, ligand_basis, full=True):
    mol = build_molecule(ligand, carbon_basis, ligand_basis)
    neutral = scf.RHF(mol)
    neutral.chkfile = None
    neutral.conv_tol = 1e-10
    neutral.kernel()
    assert neutral.converged
    overlap = neutral.get_ovlp()

    # Only atoms heavier than carbon have deeper 1s levels.
    core_index = int(np.sum(mol.atom_charges() > 6))
    core = neutral.mo_coeff[:, core_index]
    start, stop = mol.aoslice_by_atom()[0, 2:]
    assert core[start:stop] @ (overlap @ core)[start:stop] > 0.98

    eps = neutral.mo_energy[core_index]
    ion, frozen_energy, eps_full = core_hole_scf(mol, neutral, core_index, 1.0)
    result = {
        "nao": mol.nao,
        "neutral": neutral.e_tot,
        "ion": ion.e_tot,
        "koopmans": -eps * EV,
        "frozen": (frozen_energy - neutral.e_tot) * EV,
        "relaxation": (frozen_energy - ion.e_tot) * EV,
        "delta_scf": (ion.e_tot - neutral.e_tot) * EV,
    }
    if full:
        _, _, eps_half = core_hole_scf(mol, neutral, core_index, 0.5)
        result["eps_half"] = -eps_half * EV
        result["eps_full"] = -eps_full * EV
        result["integral"] = -(eps + 4 * eps_half + eps_full) * EV / 6
        result["spin"] = ion.spin_square()[0]
        pure_energy = spin_pure_ion_energy(mol, neutral, core_index, ion)
        result["rohf"] = (pure_energy - neutral.e_tot) * EV

        # Coulomb energy of a C 1s electron in the field of all electrons
        # and of the ligand nuclei; the carbon nucleus is left out.
        coulomb = neutral.get_j(mol, neutral.make_rdm1())
        distances = np.linalg.norm(mol.atom_coords()[1:], axis=1)
        ligand_part = np.sum(mol.atom_charges()[1:] / distances)
        result["potential"] = (core @ coulomb @ core - ligand_part) * EV

        # The first five intrinsic atomic orbitals are C 1s, 2s and 2p.
        occupied = neutral.mo_coeff[:, neutral.mo_occ > 0]
        iaos = lo.vec_lowdin(lo.iao.iao(mol, occupied), overlap)
        populations = 2 * np.sum((iaos.T @ overlap @ occupied) ** 2, axis=1)
        assert abs(populations.sum() - mol.nelectron) < 1e-5
        result["charge"] = 6.0 - populations[:5].sum()
    return result


main = {x: analyse(x, "cc-pvtz", "6-311g**") for x in ("H", "F")}
small = {x: analyse(x, "cc-pvdz", "6-31g**", full=False) for x in ("H", "F")}


def shift(data, key):
    return data["F"][key] - data["H"][key]


for data in main.values():
    # Frozen-orbital energy difference against the orbital energy.
    assert abs(data["frozen"] - data["koopmans"]) < 1e-3
    # Eigenvalue integration against total energies; Simpson error allowed.
    assert abs(data["integral"] - data["delta_scf"]) < 0.05
    assert data["relaxation"] > 0.0
    # Spin contamination must not govern the relaxation energy.
    assert abs(data["rohf"] - data["delta_scf"]) < 0.1 * data["relaxation"]

initial_part = shift(main, "koopmans")
relaxation_part = -shift(main, "relaxation")
total_shift = shift(main, "delta_scf")
potential_shift = -shift(main, "potential")
assert initial_part > 0.0 and total_shift > 0.0
assert main["F"]["charge"] > main["H"]["charge"]
# The electrostatic estimate omits exchange and core-orbital changes.
assert abs(potential_shift / initial_part - 1.0) < 0.25
# Moderate basis dependence is expected for the smaller ligand sets.
assert abs(shift(small, "delta_scf") - total_shift) < 0.7

print(f"Hartree energy: {EV:.6f} eV")
for ligand, name in (("H", "CH4"), ("F", "CF4")):
    d = main[ligand]
    print(f"{name} bond length: {BOND[ligand]:.2f} angstrom")
    print(f"{name} basis functions: {d['nao']}")
    print(f"{name} neutral total energy: {d['neutral']:.6f} hartree")
    print(f"{name} relaxed ion total energy: {d['ion']:.6f} hartree")
    print(f"{name} Koopmans binding energy: {d['koopmans']:.3f} eV")
    print(f"{name} frozen-ion energy difference: {d['frozen']:.3f} eV")
    print(f"{name} relaxation energy R: {d['relaxation']:.3f} eV")
    print(f"{name} Delta-SCF binding energy: {d['delta_scf']:.3f} eV")
    print(f"{name} -eps at half hole: {d['eps_half']:.3f} eV")
    print(f"{name} -eps at full hole: {d['eps_full']:.3f} eV")
    print(f"{name} binding from eigenvalue integral: {d['integral']:.3f} eV")
    print(f"{name} UHF ion <S^2>: {d['spin']:.4f} (hbar^2)")
    print(f"{name} spin-pure ROHF binding energy: {d['rohf']:.3f} eV")
    print(f"{name} ROHF minus UHF: {d['rohf'] - d['delta_scf']:+.3f} eV")
    print(f"{name} core electrostatic energy U: {d['potential']:.3f} eV")
    print(f"{name} carbon IAO charge: {d['charge']:+.3f} e")
print(f"Initial-state (Koopmans) shift: {initial_part:+.3f} eV")
print(f"Relaxation contribution -Delta R: {relaxation_part:+.3f} eV")
print(f"Delta-SCF shift: {total_shift:+.3f} eV")
print(f"Delta-SCF shift: {total_shift / EV:+.5f} hartree")
print(f"Spin-pure ROHF shift: {shift(main, 'rohf'):+.3f} eV")
print(f"Electrostatic estimate of initial shift: {potential_shift:+.3f} eV")
print(f"Rough measured shift (input): {MEASURED_SHIFT:.0f} eV")
print(f"Koopmans minus measured: {initial_part - MEASURED_SHIFT:+.1f} eV")
print(f"Delta-SCF minus measured: {total_shift - MEASURED_SHIFT:+.1f} eV")
print(f"Small-basis Koopmans shift: {shift(small, 'koopmans'):+.3f} eV")
print(f"Small-basis -Delta R: {-shift(small, 'relaxation'):+.3f} eV")
print(f"Small-basis Delta-SCF shift: {shift(small, 'delta_scf'):+.3f} eV")
print("all assertions hold")
```

Output:

```
Hartree energy: 27.211386 eV
CH4 bond length: 1.09 angstrom
CH4 basis functions: 59
CH4 neutral total energy: -40.210942 hartree
CH4 relaxed ion total energy: -29.530894 hartree
CH4 Koopmans binding energy: 304.982 eV
CH4 frozen-ion energy difference: 304.982 eV
CH4 relaxation energy R: 14.364 eV
CH4 Delta-SCF binding energy: 290.619 eV
CH4 -eps at half hole: 290.787 eV
CH4 -eps at full hole: 275.590 eV
CH4 binding from eigenvalue integral: 290.620 eV
CH4 UHF ion <S^2>: 0.7821 (hbar^2)
CH4 spin-pure ROHF binding energy: 290.865 eV
CH4 ROHF minus UHF: +0.246 eV
CH4 core electrostatic energy U: 280.196 eV
CH4 carbon IAO charge: -0.523 e
CF4 bond length: 1.32 angstrom
CF4 basis functions: 107
CF4 neutral total energy: -435.764758 hartree
CF4 relaxed ion total energy: -424.641643 hartree
CF4 Koopmans binding energy: 316.122 eV
CF4 frozen-ion energy difference: 316.122 eV
CF4 relaxation energy R: 13.446 eV
CF4 Delta-SCF binding energy: 302.675 eV
CF4 -eps at half hole: 303.059 eV
CF4 -eps at full hole: 287.684 eV
CF4 binding from eigenvalue integral: 302.673 eV
CF4 UHF ion <S^2>: 0.8174 (hbar^2)
CF4 spin-pure ROHF binding energy: 302.987 eV
CF4 ROHF minus UHF: +0.311 eV
CF4 core electrostatic energy U: 268.974 eV
CF4 carbon IAO charge: +1.199 e
Initial-state (Koopmans) shift: +11.139 eV
Relaxation contribution -Delta R: +0.917 eV
Delta-SCF shift: +12.056 eV
Delta-SCF shift: +0.44307 hartree
Spin-pure ROHF shift: +12.121 eV
Electrostatic estimate of initial shift: +11.222 eV
Rough measured shift (input): 11 eV
Koopmans minus measured: +0.1 eV
Delta-SCF minus measured: +1.1 eV
Small-basis Koopmans shift: +10.988 eV
Small-basis -Delta R: +0.977 eV
Small-basis Delta-SCF shift: +11.965 eV
all assertions hold
```
